# Koopmans-compliant exact-exchange fraction for a gate-oxide defect level: test program

```python
# RESULT UNDER TEST: a defect level that is linear in the exact-exchange
# fraction a, with empty values 2.0, 3.2 eV and filled values 3.0, 2.2 eV
# at a = 0, 0.5, has equal empty and filled values, 2.6 eV, at a = 0.25.
# Symbols: empty = level in charge state +1; filled = level in the neutral
# state; gap = empty - filled; slope = change of a level per unit of a;
# f = occupation of the level; lam = relaxation energy of the + state;
# eps_inf = electronic permittivity.
# The free Mg atom (minority-spin 3s level) tests the method. Its runs mix
# PBE exchange with exact exchange and leave out correlation.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from pyscf import gto, dft, lib

lib.num_threads(1)
e = const.e
hartree_ev = const.value("Hartree energy in eV")

# ---------- given levels and their crossing ----------
a_data = np.array([0.0, 0.5])
empty_data = np.array([2.0, 3.2])
filled_data = np.array([3.0, 2.2])
slope_e = np.diff(empty_data)[0] / np.diff(a_data)[0]
slope_f = np.diff(filled_data)[0] / np.diff(a_data)[0]
a_k = (filled_data[0] - empty_data[0]) / (slope_e - slope_f)
level = empty_data[0] + slope_e * a_k


def crossing_by_root(shift_empty=0.0, shift_filled=0.0):
    """Root search on the interpolated data, without the closed formula."""
    def empty(a):
        return np.interp(a, a_data, empty_data) + shift_empty

    def filled(a):
        return np.interp(a, a_data, filled_data) + shift_filled
    root = brentq(lambda a: empty(a) - filled(a), 0.0, 0.5)
    return root, float(filled(root))


root_a, root_level = crossing_by_root()
assert abs(root_a - a_k) < 1e-10 and abs(root_level - level) < 1e-10
assert abs(root_a - 0.25) < 1e-10
midpoints = (empty_data + filled_data) / 2


def crossing_shift(d_empty, d_filled):
    """Change of crossing fraction and level for errors in the two levels."""
    width = slope_e - slope_f
    return ((d_filled - d_empty) / width,
            (slope_e * d_filled - slope_f * d_empty) / width)


# ---------- test of the method on the 3s level of free Mg ----------
mol = gto.M(atom="Mg 0 0 0", basis="def2-tzvp", verbose=0)


def run_mg(a, f):
    """Self-consistent Mg with occupation f of the minority-spin 3s level."""
    mf = dft.UKS(mol)
    mf.xc = f"{a:.6f}*HF{1 - a:+.6f}*GGA_X_PBE,"
    mf.grids.level = 2

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[0, :6] = 1.0
        occ[1, :5] = 1.0
        occ[1, 5] = f
        return occ
    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    return mf


def mg_level(mf):
    return mf.mo_energy[1][5] * hartree_ev


def mg_levels(a):
    """Return empty level, filled level and total-energy difference in eV."""
    plus, neutral = run_mg(a, 0.0), run_mg(a, 1.0)
    difference = (neutral.e_tot - plus.e_tot) * hartree_ev
    return np.array([mg_level(plus), mg_level(neutral), difference]), neutral


def janak_integral(a):
    """Integral of the level over f; f = t**3 smooths the start at f = 0."""
    nodes, weights = np.polynomial.legendre.leggauss(5)
    t = (nodes + 1) / 2
    values = np.array([mg_level(run_mg(a, ti**3)) for ti in t])
    return np.sum(weights / 2 * 3 * t**2 * values)


def midpoint_error(run):
    return (run[0] + run[1]) / 2 - run[2]


mg0, neutral0 = mg_levels(0.0)
mg_half, mg1 = mg_levels(0.5)[0], mg_levels(1.0)[0]
gap0, gap1 = mg0[0] - mg0[1], mg1[0] - mg1[1]
mg_a = gap0 / (gap0 - gap1)
mg_predicted = mg0[0] + mg_a * (mg1[0] - mg0[0])
mg_k = mg_levels(mg_a)[0]
mg_over = mg_levels(mg_a + 0.2)[0]
# Linearity in a neglects orbital response: allow 5 % of the semilocal gap.
tol = 0.05 * abs(gap0)
bow = mg_half[:2] - (mg0[:2] + mg1[:2]) / 2
assert gap0 < 0 < mg_over[0] - mg_over[1]
assert np.max(np.abs(bow)) < tol
assert abs(mg_k[0] - mg_k[1]) < tol
# Level integrated over occupation against total energies (5-point rule).
janak0, janak_k = janak_integral(0.0), janak_integral(mg_a)
assert abs(janak0 - mg0[2]) < 0.03
assert abs(janak_k - mg_k[2]) < 0.03
residual = mg_predicted - mg_k[2]
assert abs(residual) < abs(mg0[1] - mg0[2])

# Midpoint error of local exchange alone, all orbitals frozen.
orbital = neutral0.mo_coeff[1][:, 5]
dm_alpha, dm_beta = np.asarray(neutral0.make_rdm1())
exchange_energy, exchange_level = [], []
for f in (0.0, 1.0):
    dms = np.array([dm_alpha, dm_beta - (1 - f)*np.outer(orbital, orbital)])
    _, energy, potential = neutral0._numint.nr_uks(
        mol, neutral0.grids, "GGA_X_PBE,", dms)
    exchange_energy.append(energy * hartree_ev)
    exchange_level.append(orbital @ potential[1] @ orbital * hartree_ev)
frozen_error = np.mean(exchange_level) - np.diff(exchange_energy)[0]
error0, error1 = midpoint_error(mg0), midpoint_error(mg1)
# Orbital relaxation is the rest; local exchange must be the larger part.
assert abs(error1) < 0.25 * abs(error0)
assert abs(error0 - frozen_error) < 0.5 * abs(error0)

# ---------- periodic-image constant of a cubic cell ----------
eta = 2.0
ewald = -2 * eta / np.sqrt(np.pi) - np.pi / eta**2
for n in itertools.product(range(-5, 6), repeat=3):
    r = np.sqrt(sum(i * i for i in n))
    if r > 0:
        g2 = (2 * np.pi * r)**2
        ewald += erfc(eta * r) / r
        ewald += 4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2))
# Direct sum over neutral cells; pi/6 is the mean potential of that sum.
m = 20
axis = np.arange(-m, m + 1)
x, y, z = np.meshgrid(axis, axis, axis)
distance = np.sqrt(x**2 + y**2 + z**2).ravel()
cube = 3 * np.log((np.sqrt(3) + 1) / (np.sqrt(3) - 1)) - np.pi / 2
direct = np.sum(1 / distance[distance > 0]) - cube * (2*m + 1)**2 - np.pi/6
assert abs(direct - ewald) < 1e-3  # finite number of cells

# ---------- illustrative values for a defect in an oxide like HfO2 ----------
eps_inf, cell_nm = 4.5, 1.0
vbm, cbm = -0.8, 5.0       # eV, at a = 0.25, on the fixed energy scale
lam, temperature = 0.5, 358.0
field_mv_cm, distance_nm = 2.0, 1.0
image = -ewald * e / (4*np.pi*const.epsilon_0 * eps_inf * cell_nm * 1e-9)
da_image, dl_image = crossing_shift(image, 0.0)      # correction left out
da_fix, dl_fix = crossing_shift(-image, 0.0)         # data still to correct
root_fix = crossing_by_root(-image, 0.0)
assert abs(root_fix[0] - a_k - da_fix) < 1e-9
assert abs(root_fix[1] - level - dl_fix) < 1e-9
bow_size = 0.1
da_bow, _ = crossing_shift(-bow_size, bow_size)
_, dl_bow = crossing_shift(bow_size, bow_size)

# ---------- relaxation and thermal spread ----------
kt = const.k * temperature / e
coupling = np.sqrt(2 * lam)  # eV, unit stiffness, dimensionless coordinate


def energy_neutral(q):
    return q**2 / 2


def energy_plus(q):
    return energy_neutral(q) - level - coupling * q


thermo = level + lam
thermo_min = minimize_scalar(energy_neutral).fun - minimize_scalar(
    energy_plus).fun
assert abs(thermo_min - thermo) < 1e-7
spread = np.sqrt(2 * lam * kt)
limit = 12 * np.sqrt(kt)


def boltzmann(q):
    return np.exp(-energy_neutral(q) / kt)


norm = quad(boltzmann, -limit, limit, points=[0.0])[0]
variance = quad(lambda q: boltzmann(q) * (
    energy_neutral(q) - energy_plus(q) - level)**2,
    -limit, limit, points=[0.0])[0] / norm
assert abs(np.sqrt(variance) - spread) < 1e-6
drop = field_mv_cm * 1e8 * distance_nm * 1e-9

# ---------- printed results ----------
for i, a in enumerate(a_data):
    print(f"a={a:.1f}: empty {empty_data[i]:.1f}, filled "
          f"{filled_data[i]:.1f}, midpoint {midpoints[i]:.2f} eV")
print(f"slopes: empty {slope_e:.2f}, filled {slope_f:.2f} eV")
print(f"Koopmans fraction {a_k:.3f}")
print(f"common level {level:.3f} eV = {level * e:.4e} J")
print("Mg 3s: PBE and exact exchange, no correlation, def2-TZVP")
for name, run in (("a=0", mg0), ("a=0.5", mg_half), ("a=1", mg1),
                  ("crossing", mg_k), ("crossing+0.2", mg_over)):
    print(f"Mg {name}: empty {run[0]:.3f}, filled {run[1]:.3f}, "
          f"total-energy difference {run[2]:.3f} eV")
print(f"Mg predicted crossing fraction {mg_a:.3f}")
print(f"Mg predicted crossing level {mg_predicted:.3f} eV")
print(f"Mg crossing level minus total-energy difference {residual:.3f} eV")
print(f"Mg bow at a=0.5: empty {bow[0]:.3f}, filled {bow[1]:.3f} eV")
print(f"Mg tolerance for linearity in a {tol:.3f} eV")
print(f"Mg Janak integral: a=0 {janak0:.3f}, crossing {janak_k:.3f} eV")
print(f"Mg midpoint error: a=0 {error0:.3f}, a=1 {error1:.3f} eV")
print(f"Mg frozen-orbital local-exchange error X {frozen_error:.3f} eV")
print(f"size indication (1-a)X at a=0.25: {(1-a_k)*frozen_error:.2f} eV")
print(f"image constant: Ewald {-ewald:.5f}, direct {-direct:.5f}")
print(f"rough eps_inf {eps_inf:.1f}, cell side {cell_nm:.1f} nm")
print(f"image shift of empty level {image:.3f} eV")
print(f"if data were uncorrected: true fraction {a_k + da_fix:.3f}, "
      f"true level {level + dl_fix:.3f} eV")
print(f"if correction is left out of good data: fraction "
      f"{a_k + da_image:.3f}, level {level + dl_image:.3f} eV")
print(f"bow {bow_size:.1f} eV, opposite signs: fraction shift {da_bow:.3f}")
print(f"bow {bow_size:.1f} eV, same sign: level shift {dl_bow:.3f} eV")
print(f"rough band edges at a=0.25: {vbm:.1f} and {cbm:.1f} eV")
print(f"band gap {cbm - vbm:.1f} eV")
print(f"level above valence edge {level - vbm:.2f} eV")
print(f"level below conduction edge {cbm - level:.2f} eV")
print(f"rough relaxation energy {lam:.1f} eV")
print(f"thermodynamic level {thermo:.2f} eV")
print(f"thermodynamic depth below conduction edge {cbm - thermo:.2f} eV")
print(f"temperature {temperature:.0f} K, kT {kt:.4f} eV")
print(f"thermal spread of vertical level {spread:.3f} eV")
print(f"oxide field {field_mv_cm:.1f} MV/cm, distance {distance_nm:.1f} nm")
print(f"potential-energy drop {drop:.2f} eV")
print("checks complete")
```

It prints:

```
a=0.0: empty 2.0, filled 3.0, midpoint 2.50 eV
a=0.5: empty 3.2, filled 2.2, midpoint 2.70 eV
slopes: empty 2.40, filled -1.60 eV
Koopmans fraction 0.250
common level 2.600 eV = 4.1657e-19 J
Mg 3s: PBE and exact exchange, no correlation, def2-TZVP
Mg a=0: empty -9.133, filled -4.051, total-energy difference -6.895 eV
Mg a=0.5: empty -7.627, filled -5.479, total-energy difference -6.750 eV
Mg a=1: empty -6.422, filled -6.884, total-energy difference -6.611 eV
Mg crossing: empty -6.600, filled -6.652, total-energy difference -6.634 eV
Mg crossing+0.2: empty -6.188, filled -7.209, total-energy difference -6.580 eV
Mg predicted crossing fraction 0.917
Mg predicted crossing level -6.648 eV
Mg crossing level minus total-energy difference -0.015 eV
Mg bow at a=0.5: empty 0.151, filled -0.011 eV
Mg tolerance for linearity in a 0.254 eV
Mg Janak integral: a=0 -6.895, crossing -6.634 eV
Mg midpoint error: a=0 0.304, a=1 -0.042 eV
Mg frozen-orbital local-exchange error X 0.432 eV
size indication (1-a)X at a=0.25: 0.32 eV
image constant: Ewald 2.83730, direct 2.83731
rough eps_inf 4.5, cell side 1.0 nm
image shift of empty level 0.908 eV
if data were uncorrected: true fraction 0.477, true level 2.237 eV
if correction is left out of good data: fraction 0.023, level 2.963 eV
bow 0.1 eV, opposite signs: fraction shift 0.050
bow 0.1 eV, same sign: level shift 0.100 eV
rough band edges at a=0.25: -0.8 and 5.0 eV
band gap 5.8 eV
level above valence edge 3.40 eV
level below conduction edge 2.40 eV
rough relaxation energy 0.5 eV
thermodynamic level 3.10 eV
thermodynamic depth below conduction edge 1.90 eV
temperature 358 K, kT 0.0309 eV
thermal spread of vertical level 0.176 eV
oxide field 2.0 MV/cm, distance 1.0 nm
potential-energy drop 0.20 eV
checks complete
```
